# How a voltage lowers a double Schottky barrier with fixed charge

A grain boundary in an n-type semiconductor can trap electrons in states that lie deep in the gap. The trapped electrons repel the mobile ones, so each adjoining grain is emptied of carriers near the boundary and its positive donors are left uncovered. The band edge then rises to a peak at the boundary, with a depleted layer on either side: a double Schottky barrier. Current from grain to grain must pass over this peak. When a voltage is applied, one grain is lowered in energy relative to the other, and the question is how much of that voltage acts on the barrier that the electrons have to climb. If the trapped charge stays fixed, electrostatics alone gives the answer.

Let the boundary be the plane $x=0$ between two identical grains with a uniform density $N$ of ionized donors and permittivity $\varepsilon$. The boundary carries $n_s$ trapped electrons per area, a sheet charge $-en_s$ with $e>0$. The voltage $V\ge 0$ is the part that drops across the boundary region, with the negative grain on the left. Let $U(x)$ be the energy of the conduction-band edge, with $U=0$ in the bulk of the left grain and therefore $U=-eV$ in the bulk of the right one. The barrier is $\phi=U(0)$, the height seen by electrons in the negative grain, from which the net electron current comes. Seen from the positive grain the height is $\phi+eV$.

An electron in the electrostatic potential $\psi$ has energy $-e\psi$ up to a constant. Poisson's equation $\psi''=-\rho/\varepsilon$ therefore becomes $U''=e\rho/\varepsilon$, or

$$U''=\frac{e^2}{\varepsilon}\left[N-n(x)\right]-\frac{e^2n_s}{\varepsilon}\,\delta(x),$$

where $n$ is the density of mobile electrons. Holes are neglected. In the depletion approximation $n=0$ in a layer of width $w_L$ on the left and $w_R$ on the right, and $n=N$ outside, where the field vanishes. Integrating $U''=e^2N/\varepsilon$ twice from each edge, with zero slope there, gives

$$U=\frac{e^2N}{2\varepsilon}(x+w_L)^2\quad(-w_L\le x\le0),$$

$$U=-eV+\frac{e^2N}{2\varepsilon}(w_R-x)^2\quad(0\le x\le w_R).$$

Both expressions must equal $\phi$ at $x=0$, so

$$\phi=\frac{e^2N}{2\varepsilon}w_L^2,\qquad \phi+eV=\frac{e^2N}{2\varepsilon}w_R^2. \tag{1}$$

The sheet charge fixes the jump in slope. The slope is $e^2Nw_L/\varepsilon$ just left of the boundary and $-e^2Nw_R/\varepsilon$ just right of it. Integrating Poisson's equation across the sheet gives

$$-\frac{e^2N}{\varepsilon}(w_R+w_L)=-\frac{e^2n_s}{\varepsilon}
\quad\Longrightarrow\quad w_L+w_R=\frac{n_s}{N}\equiv 2w_0. \tag{2}$$

This is charge neutrality: the uncovered donors balance the trapped electrons. With $n_s$ fixed, the total depleted width cannot change. A voltage can merely shift it from one grain to the other.

At $V=0$ the two heights in (1) are equal, so $w_L=w_R=w_0$ and

$$\phi_0=\frac{e^2N}{2\varepsilon}w_0^2=\frac{e^2n_s^2}{8\varepsilon N}. \tag{3}$$

For $V>0$, subtract the first equation of (1) from the second, factor the difference of squares and use (2):

$$eV=\frac{e^2N}{2\varepsilon}(w_R-w_L)(w_R+w_L)=\frac{e^2Nw_0}{\varepsilon}(w_R-w_L).$$

By (3), $e^2Nw_0/\varepsilon=2\phi_0/w_0$, hence $w_R-w_L=w_0\,eV/(2\phi_0)$. Half the sum and half the difference of this relation and (2) give

$$w_L=w_0\left(1-\frac{eV}{4\phi_0}\right),\qquad w_R=w_0\left(1+\frac{eV}{4\phi_0}\right). \tag{4}$$

The widths are linear in the voltage. Putting $w_L$ into (1) and dividing by (3) gives

$$\boxed{\;\phi(V)=\phi_0\left(1-\frac{eV}{4\phi_0}\right)^2,\qquad 0\le eV\le4\phi_0\;} \tag{5}$$

Expanding the square,

$$\phi=\phi_0-\frac{eV}{2}+\frac{(eV)^2}{16\phi_0}.$$

A small voltage is shared equally: half lowers the barrier on the negative side and half raises the height on the positive side. As $V$ grows, the left layer becomes thinner and takes a smaller share of each further increment, since $d\phi/d(eV)=-\tfrac12(1-eV/4\phi_0)$.

The upper limit in (5) comes from $w_L\ge0$. At $eV=4\phi_0$ the left layer is gone and the right one has width $2w_0$. A layer twice as wide has four times the height, which is where the factor 4 comes from. Beyond this voltage the square would rise again, but that branch belongs to a negative $w_L$ and is no solution. Physically, a drop larger than $4\phi_0$ uncovers more donor charge on the right than the sheet can balance. The missing negative charge is supplied by electrons that accumulate on the left of the boundary, where the band bends down, so that $\phi<0$.

The depletion approximation has a sharp layer edge, whereas the real electron density falls off smoothly. This can be corrected if the electrons on each side stay in equilibrium with their own grain and are non-degenerate. On the left $n=Ne^{-U/kT}$, and

$$U''=\frac{e^2N}{\varepsilon}\left(1-e^{-U/kT}\right).$$

Multiply by $U'$ and integrate from the bulk, where $U=U'=0$:

$$\tfrac12U'^2=\frac{e^2N}{\varepsilon}G(U),\qquad G(h)=h-kT+kT\,e^{-h/kT}.$$

The right side obeys the same equation with $U+eV$ in place of $U$. For $\phi\ge0$ the slope is positive on the left of the sheet and negative on the right, so the jump condition reads

$$\sqrt{\frac{2e^2N}{\varepsilon}}\left[\sqrt{G(\phi)}+\sqrt{G(\phi+eV)}\right]=\frac{e^2n_s}{\varepsilon}.$$

Dividing by the prefactor and using (3),

$$\sqrt{G(\phi)}+\sqrt{G(\phi+eV)}=\frac{en_s}{\sqrt{2\varepsilon N}}=2\sqrt{\phi_0}. \tag{6}$$

When $\phi$ is several $kT$, the exponentials are negligible and $G(h)\simeq h-kT$. The two values of $G$ then differ by $eV$, as the two heights did before. Writing $a=\sqrt{\phi-kT}$, equation (6) becomes $\sqrt{a^2+eV}=2\sqrt{\phi_0}-a$. Squaring gives $eV=4\phi_0-4a\sqrt{\phi_0}$, so $a=\sqrt{\phi_0}\,(1-eV/4\phi_0)$ and

$$\phi\simeq kT+\phi_0\left(1-\frac{eV}{4\phi_0}\right)^2. \tag{7}$$

The smooth tails add $kT$ to the height and leave the lowering $\phi(0)-\phi(V)$ unchanged. The symbol $\phi_0$ in (5) thus means the combination (3); the actual height at zero voltage is $\phi_0+kT$.

The end point follows from (6) with $\phi=0$. Since $G(0)=0$, we need $G(eV)=4\phi_0$, and with $eV\gg kT$ this is $eV=4\phi_0+kT$. Expressed through the actual zero-voltage height $\phi_0+kT$, it is four times that height minus $3kT$. At higher voltage (6) has no solution with $\phi\ge0$, because its left side is at least $\sqrt{G(eV)}>2\sqrt{\phi_0}$. For $\phi<0$ the slope on the left changes sign and the first root enters with a minus sign, which gives the accumulation described above.

The barrier shows itself through the current. Suppose that every electron reaching the peak crosses it, and that those arriving from each side have a Maxwell distribution. With $m$ the effective mass, the flux per unit density towards the boundary is

$$\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}\,dv=\sqrt{\frac{kT}{2\pi m}}.$$

The densities at the peak carry the factors $e^{-\phi/kT}$ and $e^{-(\phi+eV)/kT}$ for the two grains. The difference of the two fluxes gives the current density

$$J=eN\sqrt{\frac{kT}{2\pi m}}\;e^{-\phi/kT}\left(1-e^{-eV/kT}\right). \tag{8}$$

Here $\phi$ must be the actual height. Using (5) without the $kT$ of (7) would make $J$ too large by a factor $e^{1}\approx2.7$. For $eV\gg kT$ the last bracket is constant, and the steepness of the characteristic on a double logarithmic plot is

$$\alpha=\frac{d\ln J}{d\ln V}=-\frac{V}{kT}\frac{d\phi}{dV}=\frac{eV}{2kT}\left(1-\frac{eV}{4\phi_0}\right). \tag{9}$$

This is a parabola in $V$ with its maximum at $eV=2\phi_0$, where $\alpha=\phi_0/2kT$. The current is most strongly nonlinear halfway to the end point, where the barrier has fallen to a quarter of $\phi_0$.

Take as an example a boundary in n-type GaAs at 300 K, where $kT=25.85$ meV, with $N=10^{16}\ \mathrm{cm^{-3}}$ and $n_s=6\times10^{11}\ \mathrm{cm^{-2}}$. The relative permittivity 12.9 and the electron mass $0.067\,m_e$ are rough values for the material. Equation (2) gives $w_0=6\times10^{11}/(2\times10^{16})\ \mathrm{cm}=300$ nm. In SI units, (3) gives

$$\frac{\phi_0}{e}=\frac{(1.602\times10^{-19})(6\times10^{15})^2}{8\,(1.142\times10^{-10})(10^{22})}\ \mathrm{V}=0.631\ \mathrm{V},$$

so the end point of (5) lies at 2.52 V. At 1 V the fraction $eV/4\phi_0$ is $1/2.525=0.396$, and $\phi=0.631\times(0.604)^2=0.230$ eV. The layers are then $300\times0.604=181$ nm and $300\times1.396=419$ nm wide.

These values can be set against a finite-difference solution of Poisson's equation with Boltzmann electrons on both sides, which assumes no layer edges. At 0, 1.0 and 1.5 V it gives heights of 0.657, 0.256 and 0.130 eV, against 0.631, 0.230 and 0.104 eV from (5). The difference is the $kT$ of (7). When $kT$ is treated as a free parameter at 1 V and set to 12, 6 and 3 meV, the excess over (5) is 12.0, 6.0 and 3.0 meV, so (5) is approached in the limit of small $kT$. At 2.0 V the numerical height is 0.050 eV, about 3 meV below (7): the barrier is now about $2kT$ high, and the exponential in $G$ counts. The numerical barrier vanishes at 2.551 V, equal to $(4\phi_0+kT)/e$ to the digits given. At 3.02 V it is $-0.026$ eV, whereas the square in (5) would have risen to $+0.025$ eV.

The current density from (8), with the numerical heights, is $9.3\times10^{-4}$, 0.83 and 110 A/cm² at 0.5, 1.0 and 1.5 V. From 1.0 to 1.5 V it grows by a factor of 133, which is $\exp(0.1264/0.02585)$, the effect of the barrier's fall by 0.126 eV. The mean steepness over this interval is $\ln133/\ln1.5=12.1$, close to the maximum $\phi_0/2kT=12.2$ that (9) places at 1.26 V. These currents assume that the supply of electrons to the peak is not limited by scattering. With a rough mobility of 5000 cm²/Vs, diffusion through the left layer lowers them by about 6, 8 and 13% at 0.5, 1.0 and 1.5 V.

The assumption that matters most is the fixed trapped charge. When the barrier falls, the boundary states move down relative to the Fermi level of the negative grain, and empty states can fill. Let there be $D$ such states per area and energy, constant over the range concerned. They capture electrons arriving from both grains, at a rate proportional to $\tfrac12N(e^{-\phi/kT}+e^{-(\phi+eV)/kT})$, and they emit at a rate fixed by their depth below the band edge at the boundary. In a steady state the level up to which they are filled has therefore risen, relative to that band edge, by

$$\Delta=\phi_0-\phi-kT\ln\frac{2}{1+e^{-eV/kT}}.$$

The logarithm appears because at large $V$ almost no electrons arrive from the positive grain, which halves the capture rate. The trapped density becomes $n_s+D\Delta$. Since the sum of the widths is proportional to the trapped charge, and each width to the root of its height, the depletion approximation now gives

$$\sqrt{\phi}+\sqrt{\phi+eV}=2\sqrt{\phi_0}\left(1+\frac{D\Delta}{n_s}\right). \tag{10}$$

For $D=0$ this returns (5). For very large $D$ the left side can stay finite only if $\Delta\to0$, and the barrier is pinned at $\phi_0-kT\ln2$ when $eV\gg kT$. This assumes that the states exchange electrons with the conduction band only. In the example the filled level would then lie about 0.75 eV below the band edge, past midgap, where for equal cross-sections it emits holes about 200 times faster than electrons, so the limit does not apply there as it stands. At $D=10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$ and 1 V that ratio is below 2%. In the example at 1 V, $D=10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$ raises $\phi$ from 0.230 to 0.290 eV, which lowers the current by a factor of about 10. With $D=10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$ the barrier is 0.489 eV, and the current falls by a factor of about $2\times10^4$ relative to fixed charge at the same voltage.

The charge does stay fixed in two situations. One is that no empty states lie in the energy range swept by the Fermi level. The other is that the voltage is applied too briefly for them to fill. An empty state with capture cross-section $\sigma$ fills in a time of about $1/(\sigma\bar v n_b)$, where $\bar v=\sqrt{8kT/\pi m}$ is the mean thermal speed and $n_b=\tfrac12Ne^{-\phi/kT}$ is the density of electrons reaching the peak from the negative grain. With a rough $\sigma=10^{-15}\ \mathrm{cm^2}$ this time is several minutes at zero voltage (exchange with the valence band can fill the state sooner there), about 0.1 ms at 1 V and 0.7 µs at 1.5 V. The barrier can respond sooner than this if there are many empty states, because filling a small part of them is then enough to raise it by $kT$. With $D=10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$ that takes about 5 µs at 1 V. For these numbers, a 1 V pulse well below 1 µs finds the charge nearly fixed even if empty states are present, while a steady voltage does not.

Close to the end point two further assumptions fail. Electrons that have crossed the barrier add negative charge to the right-hand layer. With a rough drift speed of $10^7$ cm/s their density $J/(ev_d)$ is 0.7% of $N$ at 1.5 V but 15% at 2.0 V. The current also causes an ohmic drop in the grains: with a rough mobility of 5000 cm²/Vs and a grain 10 µm long it is 14 mV at 1.5 V and 0.30 V at 2.0 V, which must be added to $V$ to obtain the applied voltage. As far as these two effects are concerned, the law is usable in this example up to about 1.5 V, where (5) gives $4kT$. The vanishing of the barrier at 2.5 V is an extrapolation of the electrostatic model.

Tunnelling is a smaller correction. Solving the Schrödinger equation for the parabolic barrier gives a current 1.41 times the classical one at zero voltage (in the limit of small current) and 1.24 times at 1.5 V, equivalent to lowering the barrier by 8.9 and 5.5 meV. The decrease agrees with the shape of the peak. Its slopes are proportional to $w_L$ and $w_R$, so at a small energy $\delta$ below the top its width is

$$\frac{\delta\,w_0^2}{2\phi_0}\left(\frac1{w_L}+\frac1{w_R}\right)=\frac{\delta\,w_0}{\phi_0\,[1-(eV/4\phi_0)^2]},$$

which grows with voltage. The width accounts for most of the decrease: a symmetric peak of the same width gives 1.27 at 1.5 V, and nearly all of the rest comes from the inequality of the two slopes. The trapped electrons are also discrete. Their mean spacing is $d=13$ nm, and the Coulomb energy of two charges at that distance is 9 meV. The unevenness of the barrier along the boundary is larger, because many charges contribute to it. If they are placed at random, the squares of their potentials add up from about $d$ out to the screening distance, roughly $w_0$, and the spread at zero voltage is about $9\ \mathrm{meV}\times\sqrt{2\pi\ln(w_0/d)}\approx40$ meV. Screening by the mobile electrons at the layer edges lowers this to roughly 30 meV, which still exceeds $kT$. This figure describes the potential smoothed over a distance of about $d$. Taken point by point in the plane, with the charges nearer than $d$ included, the spread is about 45 meV. The randomly placed donors add a further 15 meV or so in quadrature. The current then prefers the low places and can be larger than (8) gives with the mean barrier.

The peak field, on the positive side, is $eNw_R/\varepsilon$. It rises from 0.042 MV/cm at zero voltage to 0.084 MV/cm at the end point, well below a rough breakdown field of 0.4 MV/cm. That comparison does not exclude all pair creation, because an electron that descends from the peak into the positive grain can gain up to $\phi+eV$, which exceeds the gap of roughly 1.4 eV once $V$ is above about 1.2 V. Conservation of momentum raises the energy needed to about 1.6 eV, for parabolic bands and a rough hole mass of $0.5\,m_e$, and this is reached near 1.45 V. The conduction band of GaAs is not parabolic at such energies; a rough nonparabolicity of $0.6\ \mathrm{eV^{-1}}$ moves the threshold to about 1.8 eV, reached near 1.75 V. Holes created in the right-hand layer would drift to the boundary and cancel part of its charge, an effect left out here. At zero voltage the hole density at the boundary, about $6\times10^7\ \mathrm{cm^{-3}}$, exceeds the electron density there but is negligible beside $N$, so it does not affect the space charge. Boltzmann statistics are adequate too, since $N$ is 2% of the effective density of states of the conduction band.

Barriers of several tenths of an eV are a reasonable rough range for boundaries in n-type GaAs, and the example lies within it. If a boundary has empty states spread over the energies concerned, (10) is the better guide under steady voltage, and (5) gives the lower limit of the barrier as far as such filling is concerned. The difference, 0.06 to 0.26 eV at 1 V for the two state densities considered, exceeds both the thermal correction of 0.026 eV and the tunnelling correction of 0.007 eV at the same voltage. The numerical output below also gives the barriers with filling and the tunnelling correction at 1.5 V.

## Computed values

```
Temperature: 300 K; kT = 25.85 meV
Donor density N: 1.00e+16 cm^-3
Trapped electrons n_s: 6.00e+11 cm^-2
Relative permittivity (rough): 12.9
Electron mass (rough): 0.067 m_e
phi0, depletion approximation: 0.6312 eV
Depletion width per side at V=0: 300.0 nm
Voltage 4 phi0/e: 2.5249 V
V (V) | phi formula, phi Poisson (eV) | wL, wR (nm) | peak field (MV/cm) | J (A/cm^2)
0.0 | 0.6312, 0.6571 | 300.0, 300.0 | 0.0421 | 0.000e+00
0.5 | 0.4060, 0.4318 | 240.6, 359.4 | 0.0504 | 9.268e-04
1.0 | 0.2302, 0.2561 | 181.2, 418.8 | 0.0587 | 8.305e-01
1.5 | 0.1040, 0.1297 | 121.8, 478.2 | 0.0671 | 1.102e+02
2.0 | 0.0273, 0.0498 | 62.4, 537.6 | 0.0754 | 2.430e+03
Initial slope dphi/d(eV), Poisson: -0.4980
V=1 V, kT=12 meV: Poisson minus formula = 12.000 meV
V=1 V, kT=6 meV: Poisson minus formula = 6.000 meV
V=1 V, kT=3 meV: Poisson minus formula = 3.000 meV
Barrier zero in Poisson solution: 2.5508 V
4 phi0/e + kT/e: 2.5508 V
At 3.025 V: Poisson height -0.0257 eV, square law 0.0248 eV
Voltage where formula barrier equals 4 kT: 1.503 V
Neglected effects:
V=1.0 V, states 1e+11 cm^-2 eV^-1 that follow: phi = 0.2902 eV
V=1.0 V, states 1e+12 cm^-2 eV^-1 that follow: phi = 0.4886 eV
V=1.5 V, states 1e+11 cm^-2 eV^-1 that follow: phi = 0.1710 eV
V=1.5 V, states 1e+12 cm^-2 eV^-1 that follow: phi = 0.4378 eV
Capture cross-section (rough): 1e-15 cm^2
V=0.0 V: capture time 5.26e+02 s; quantum/classical current 1.411, as lowering 8.9 meV
V=1.0 V: capture time 9.65e-05 s; quantum/classical current 1.333, as lowering 7.4 meV
V=1.5 V: capture time 7.27e-07 s; quantum/classical current 1.236, as lowering 5.5 meV
Rough inputs: drift speed 1e+07 cm/s, mobility 5000 cm^2/Vs, grain 10 um
V=1.0 V: injected density/N = 5.18e-05; ohmic drop per grain = 1.04e-04 V
V=1.5 V: injected density/N = 6.88e-03; ohmic drop per grain = 1.38e-02 V
V=2.0 V: injected density/N = 1.52e-01; ohmic drop per grain = 3.03e-01 V
Largest field, at 4 phi0: 0.0842 MV/cm; breakdown (rough) 0.4 MV/cm
Degeneracy measure N/Nc: 0.0230
Gap (rough): 1.42 eV; hole mass (rough): 0.5 m_e
Hole density at boundary, V=0: 5.89e+07 cm^-3
Trapped-charge spacing: 12.9 nm; Coulomb energy at that distance: 8.6 meV
```
